Dear Ines,

At a voltage with eV ≫ kTph, a long metal resistor carries far less noise than 2eI, and the electron-phonon heat balance fixes how much less. Here is the matter as a worked problem for your copper film, with the Fano factor F = S/(2eI) as the quantity to find. S is the one-sided spectral density of the current noise at low frequency, so independent electrons crossing a barrier give S = 2eI and F = 1.

PROBLEM

A film resistor has length L = 1 mm, width w = 1 µm and thickness d = 50 nm. Its phonons and the two large normal-metal contacts stay at Tph = 30 mK. A constant voltage V = 1 mV is applied between the contacts.

Two parameters of the film are assumed: a resistivity ρ = 2 × 10⁻⁸ Ω m, independent of temperature, and an electron-phonon coupling Σ = 2 × 10⁹ W m⁻³ K⁻⁵. The Debye temperature of copper is θ = 343 K (compiled value, listed by Wikipedia). Because ρ and Σ are assumed, the numerical results belong to this model film.

(a) Find the electron temperature Te in the interior.
(b) Find S and F, and show how F depends on L and V when Tph = 0.
(c) Check that L is long compared with the electron-phonon length, and correct F for the cold ends.
(d) Find the length at which phonon cooling takes over from cooling through the contacts, and the limit of F for a very long film.

Premises: electrons exchange energy among themselves fast enough to have a local temperature T(x). Elastic scattering dominates the resistance, so the Wiedemann-Franz law holds. The noise frequency f satisfies hf ≪ kT, so each slice of film has classical Johnson noise.

SOLUTION

1. Where the fifth power comes from

Take phonons with linear dispersion in three dimensions, so that their density of modes grows as ω². Let electrons damp a mode at a rate proportional to ω. Each mode then takes from the electrons a power proportional to

ω · ħω · [n(ω,T) − n(ω,Tph)],

where n is the Bose function. Summing over modes gives an integral of ω⁴n(ω,T) minus the same integral at Tph. With y = ħω/kT the first one is proportional to

T⁵ ∫ y⁴/(eʸ − 1) dy, from y = 0 to θ/T.

At the temperature found below, θ/Te = 717. The integral has then converged to 4! ζ(5) = 24.89, a constant. At the lower temperature Tph its upper limit is larger still. The power passed to phonons per unit volume is therefore Σ(T⁵ − Tph⁵), with all constants collected in Σ.

2. The heat equation

Let A = wd be the cross-section. The field is V/L everywhere, since ρ is uniform, and the Joule heat per unit volume is V²/(ρL²). The Wiedemann-Franz law gives the thermal conductivity κ = ℒT/ρ, where

ℒ = (π²/3)(k/e)² = 2.44 × 10⁻⁸ V²/K².

Since T dT/dx = ½ d(T²)/dx, the steady state obeys

(ℒ/2ρ) d²(T²)/dx² + V²/(ρL²) = Σ(T⁵ − Tph⁵).   (1)

3. Part (a): the interior temperature

Far from the contacts the temperature is uniform and the first term of (1) is zero. Multiply the rest by the volume Ω = AL and use R = ρL/A:

V²/R = ΣΩ(Te⁵ − Tph⁵).   (2)

Solved for the temperature, this is

Te = [Tph⁵ + V²/(ρΣL²)]^(1/5).   (3)

The cross-section has dropped out. The units of the heating term are V²/(Ω m · W m⁻³ K⁻⁵ · m²) = V² K⁵/(Ω W) = K⁵, where Ω here stands for the ohm. Its value is

V²/(ρΣL²) = 0.0250 K⁵,

while Tph⁵ = 2.43 × 10⁻⁸ K⁵. Hence

Te = 0.478 K,

which is 15.9 times the bath temperature.

As a check on the power, the resistance is R = ρL/(wd) = 400 Ω, the current is I = V/R = 2.50 × 10⁻⁶ A, and the dissipated power is V²/R = 2.50 × 10⁻⁹ W. The volume is 5.00 × 10⁻¹⁷ m³, and ΣΩ(Te⁵ − Tph⁵) = 2.50 × 10⁻⁹ W, as (2) requires.

4. Part (b): noise and Fano factor

Cut the film into slices of resistance ρ dx/A. Each produces an independent voltage noise 4kT(x)ρ dx/A, and the spectral densities add. The sum is 4kR⟨T⟩, where ⟨T⟩ is the average of T(x) over the length. At fixed voltage between the contacts the current fluctuation is the summed voltage fluctuation divided by R, so

S = 4k⟨T⟩/R.   (4)

Divide by 2eI, with I = V/R:

F = 2k⟨T⟩/(eV).   (5)

For a long film, first set ⟨T⟩ = Te. Then

S = 4kTe/R = 6.60 × 10⁻²⁶ A²/Hz,
2eI = 8.01 × 10⁻²⁵ A²/Hz,
F = 2kTe/(eV) = 0.0824.

The dependence on L and V is plain when Tph = 0. Equation (3) gives Te = [V²/(ρΣL²)]^(1/5), and

F = (2k/e) (ρΣ)^(−1/5) L^(−2/5) V^(−3/5).   (6)

At fixed voltage a film ten times longer has its Fano factor multiplied by 0.398. At fixed length, doubling the voltage multiplies F by 2^(−3/5) = 0.660. As L grows without bound at fixed V, F tends to zero. This is the macroscopic limit.

Here are the interior values from (3) for three lengths at 1 mV and 30 mK:

L = 0.1 mm: Te = 1.20 K, F = 0.207
L = 1 mm: Te = 0.478 K, F = 0.0824
L = 10 mm: Te = 0.190 K, F = 0.0328

If you lengthen the film at fixed current and cross-section instead, the exponent changes. The field V/L = ρI/A is then fixed, so (3) keeps Te fixed, while V grows in proportion to L. Equation (5) then gives F proportional to 1/L. When you compare two films, state which quantity you held constant.

5. Part (c): is the film long enough?

Disturb the interior slightly: T² = Te²(1 + η), with η small. To first order T⁵ = Te⁵(1 + 5η/2). Put this into (1) and subtract the uniform solution:

(ℒTe²/2ρ) d²η/dx² = (5/2)ΣTe⁵ η.

The disturbance decays exponentially over the electron-phonon length

l_eph = [ℒ/(5ρΣTe³)]^(1/2) = 33.4 µm.   (7)

The film is L/l_eph = 29.9 such lengths long.

There is a direct link between this ratio and the noise. At Tph = 0, equation (3) gives ρΣ = V²/(L²Te⁵). Insert that in (7):

l_eph/L = (ℒ/5)^(1/2) Te/V = [π/(√3 √5)] kTe/(eV).

Comparison with F = 2kTe/(eV) yields

F = (2√3 √5/π) l_eph/L = 2.47 l_eph/L.   (8)

So the condition L ≫ l_eph and the statement F ≪ 1 are the same condition. The noise is suppressed in proportion to the number of electron-phonon lengths that fit into the film.

Now the cold ends. Near each contact T falls from Te to Tph, which lowers ⟨T⟩. Write s = T/Te, u = s², and measure distance from the contact as ξ = x/λ with

λ = [ℒ/(2ρΣTe³)]^(1/2) = √(5/2) l_eph = 52.8 µm.

Using (3) to replace the Joule term, equation (1) becomes

u″ = u^(5/2) − 1.

Multiply by u′ and integrate. Deep inside the film u = 1 and u′ = 0, which fixes the constant:

½u′² = (2/7)u^(7/2) − u + 5/7.

In terms of s this is u′² = (2/7)(2s⁷ − 7s² + 5), and the polynomial has a double root at s = 1:

2s⁷ − 7s² + 5 = (1 − s)² Q(s),
Q(s) = 2(s⁵ + 2s⁴ + 3s³ + 4s² + 5s) + 5.

The temperature missing at one end, in units of Teλ, is the integral of (1 − s) over ξ. Since dξ = 2s ds/u′, the factor 1 − s cancels:

c = ∫ 2s [2Q(s)/7]^(−1/2) ds, from s = Tph/Te to 1.

Numerical integration gives c = 0.4482. With two ends,

⟨T⟩ = Te(1 − 2cλ/L).   (9)

This treats the ends as independent. To test that, I integrated the same equation for a film of finite length whose centre reaches 0.999 Te. Its length is 481 µm, shorter than yours, and it gives c = 0.4482.

For your film the reduction 2cλ/L is 4.74 %. The mean electron temperature is ⟨T⟩ = 0.456 K, and (4) and (5) give

S = 6.29 × 10⁻²⁶ A²/Hz,
F = 0.0785.

Part of this noise is present without current. The equilibrium noise 4kTph/R contributes 2kTph/(eV) = 0.00517 to F. The excess noise, which is what you get by subtracting the reading at V = 0, corresponds to

F_excess = 2k(⟨T⟩ − Tph)/(eV) = 0.0733.

6. Part (d): the two ends of the power law

For a short film, drop the phonon term in (1), so that heat leaves through the contacts. With Tph = 0 the solution that vanishes at both ends is

T² = (V²/ℒ)(x/L)(1 − x/L).

The average of [(x/L)(1 − x/L)]^(1/2) over the film is π/8, hence ⟨T⟩ = πV/(8√ℒ). With √ℒ = πk/(√3 e), equation (5) gives

F = √3/4 = 0.433,

independent of L and V.

Define the crossover length L₁ as the length where the long-film law (6) meets this constant. There 2kT₁/(eV) = √3/4, so

T₁ = (√3/8)(eV/k) = 2.51 K,
L₁ = V/(ρΣT₁⁵)^(1/2) = 15.8 µm.   (10)

Since T₁ is proportional to V, L₁ is proportional to V^(−3/2): a larger voltage moves the crossover to shorter films. Your film is 63.3 times longer than L₁.

At the other end the bath temperature stops the fall of Te. The heating term in (3) equals Tph⁵ at

L₂ = V/(ρΣTph⁵)^(1/2) = 1.01 m.   (11)

For L ≫ L₂, expand (3) to first order in the heating term:

Te − Tph = V²/(5ρΣL²Tph⁴).

The total ratio S/(2eI) then tends to the equilibrium value 2kTph/(eV) = 0.00517, and the excess tends to zero as

F_excess = (2k/e) V/(5ρΣL²Tph⁴).

Equation (6) thus describes the window L₁ ≪ L ≪ L₂, and your 1 mm lies inside it.

RESULT

(a) Te = 0.478 K.
(b) F = 0.0824 from the interior temperature, with F proportional to L^(−2/5) V^(−3/5) at Tph = 0.
(c) L/l_eph = 29.9; with the cold ends F = 0.0785, of which 0.0733 is excess noise.
(d) Phonon cooling takes over near L₁ = 15.8 µm. For L → ∞ at fixed V the excess Fano factor vanishes, and at Tph = 0 the total one vanishes too.

What remains in the long film is the Johnson noise of electrons warmed by the current. At Tph = 0 their temperature grows as V^(2/5), more slowly than the voltage, and that is why S falls behind 2eI.

Yours,
Tomas